Limits and scaling on the Ashkin–Teller line

Model and dimensionless parameters

Two Ising layers, with spins σ = ±1 and τ = ±1, occupy the same square lattice of spacing a. The Boltzmann weight is exp{Σ[K(σσ′ + ττ′) + K₄σσ′ττ′]}, where the sum counts each nearest-neighbour bond once. With energies J and J₄ per bond, K = J/k_BT and K₄ = J₄/k_BT. A critical exponent is a pure number, so it can depend on K and K₄ but not on a.

The premise is the critical part of the self-dual line,

exp(−2K₄) = sinh(2·K), K₄ ≤ K.

A scaling dimension x is defined by a critical correlation proportional to R^(−2x). The six-vertex mapping and the Coulomb gas give

g = (8/π) arcsin[coth(2·K)/2],
x_T = 2/g, x_P = 1/(2·g) = x_T/4, x_H = 1/8.

These belong to the energy, the polarisation στ and the single-layer spin. Since ν = 1/(2 − x_T),

ν = g/[2(g − 1)].

On the line coth²(2·K) = 1 + exp(4K₄). With y = exp(4K₄) and cos 2θ = 1 − 2 sin²θ, the parameter g becomes

g = (4/π) arccos[(1 − y)/2].

The four-state Potts point K₄ = K has y = 3, hence g = 4 and ν = 2/3. Decoupling has y = 1, g = 2 and ν = 1. As K₄ → −∞, y → 0, g → 4/3 and ν → 2. The line therefore covers 2/3 ≤ ν < 2. Divergence of ν would need g = 1, or coth(2·K) = 2 sin(π/8) = 0.765, which no real K supplies.

Weak coupling from first-order perturbation theory

At K₄ = 0 each layer is critical at sinh(2·K_c) = 1, where the mean bond product is 1/√2. Write σσ′ = 1/√2 + e₁ and ττ′ = 1/√2 + e₂. The four-spin term becomes

K₄[1/2 + (e₁ + e₂)/√2 + e₁e₂].

The linear part shifts K to K + K₄/√2. Criticality to first order then requires K = K_c − K₄/√2, which is also the expansion of the self-dual condition. The remaining perturbation is K₄e₁e₂.

Its strength follows from the amplitude A in ⟨e(0)e(R)⟩ ≈ A(a/R)². Let s = sinh(2·K) and m = s + 1/s − 2. Onsager's free energy gives, per site of one layer,

f = (ln Z)/N = ln 2 + ½ ln s + ½∫∫ d²k/(2π)² ln(2 + m − cos k₁ − cos k₂),

with both wave numbers running over one period. For small m, the derivative of the double-integral term with respect to m is −(1/4π) ln m plus a constant. With δ = K − K_c, m ≈ 8δ², so

d²f/dK² ≈ −(8/π) ln|δ|.

The same derivative is the sum of bond correlations. There are two bonds per site, so this sum is 4∫d²r A/r² = 8πA ln(ξ/a), cut off at the correlation length ξ ∝ 1/|δ|. Comparison gives A = 1/π².

Now let E₁ and E₂ be energy fields normalised to ⟨EE⟩ = 1/R². The perturbation in the exponent is

λ∫d²r E₁E₂, λ = 2K₄/π².

Two powers of length from the area cancel the dimension 2 of E₁E₂; λ is dimensionless and the perturbation is marginal.

For Φ = (E₁ + E₂)/√2, the first-order change of ⟨Φ(0)Φ(R)⟩ is λ∫d²r/(r²ρ²), where ρ = |r − R|. Use

1/(r²ρ²) = (1/r² + 1/ρ²)/(r² + ρ²).

The two terms contribute equally when cut off at r = a and ρ = a respectively. The angular average of 1/(r² + ρ²) is 1/√(4r⁴ + R⁴), so the integral equals

4π∫ₐ^∞ dr/[r√(4r⁴ + R⁴)] = (2π/R²) arsinh[R²/(2a²)] ≈ (4π/R²) ln(R/a).

Therefore R²⟨ΦΦ⟩ = 1 + 4πλ ln(R/a). Comparison with R^(2 − 2x_T) gives

x_T = 1 − 2πλ = 1 − 4K₄/π.

For στ, each layer supplies the Ising operator-product coefficient 1/2. The logarithm is multiplied by 1/4, and x_P = 1/4 − K₄/π. For σ alone the unperturbed factor ⟨E₂⟩ vanishes, so x_H has no first-order shift.

Expanding the full expression for g to second order gives

ν = 1 − 4K₄/π + 8(4/π² − 1/π)K₄² + O(K₄³).

The linear coefficient agrees with the perturbative one.

Strong coupling and the two ends

For K₄ → −∞ the small parameter is y = exp(4K₄):

g = 4/3 + 4y/(√3π) + O(y²),
ν = 2 − 6√3y/π + O(y²).

The approach to ν = 2 is exponential in |K₄|.

At the other end set κ = (ln 3)/4 − K₄ ≥ 0. Then (1 − y)/2 = −1 + 6κ + O(κ²), and the inverse cosine produces a square root:

g = 4 − (8/π)√(3κ) + O(κ),
ν = 2/3 + (4/9π)√(3κ) + O(κ).

Crossovers along the line

Equating the weak-coupling line 1 − 4K₄/π with the limiting value 2 places the negative-side crossover at K₄ = −π/4 = −0.785. The full formula gives ν = 1.87 there. On the positive side, the same line reaches 2/3 at K₄ = 0.262, before the Potts point at K₄ = 0.275. The leading square-root law is steeper than the weak-coupling line for κ < 0.00926, which defines the crossover into the Potts end region.

Crossovers in distance, temperature and size

At weak coupling, the energy correlation differs from its decoupled form by the factor (R/a)^(8K₄/π). For |K₄| ln(R/a) ≪ π/8 this factor is 1 + (8K₄/π) ln(R/a). At larger distances the logarithms must be kept together as a power. The factor reaches e for K₄ > 0, or 1/e for K₄ < 0, at

R_× = a exp[π/(8|K₄|)].

Let t be proportional to K − K_c(K₄) at fixed K₄, where K_c(K₄) lies on the self-dual line. Scale t so that ξ = a|t|^(−ν) on the disordered side. Relative to a/|t|, the first-order factor is |t|^(4K₄/π). It is 1 + (4K₄/π) ln|t| while the second term is small, and it changes by a factor e at

|t|_× = exp[−π/(4|K₄|)].

For an open square of side L, let P be the site average of στ. Finite-size scaling gives ⟨P²⟩ = (a/L)^(2x_P) F(z), with z = t(L/a)^(1/ν). A finite partition sum is analytic in t, so for |z| ≪ 1

F(z) = F(0) + F′(0)z + O(z²).

On the disordered side, assume that correlations decay exponentially beyond ξ. For L ≫ ξ, ⟨P²⟩ is then proportional to (a/L)²(ξ/a)^(2 − 2x_P). Sites within ξ of the edge form a fraction of order ξ/L, which sets the order of the relative boundary correction. The two powers of L meet at L = ξ, or |z| = 1, when their amplitudes are set to one.

Numbers for weakly coupled layers

Take an assumed coupling K₄ = 0.05. The self-dual condition gives K = 0.4062, and

g = 2.141, x_T = 0.9340, x_P = 0.2335, ν = 0.9381.

First-order theory gives ν = 0.9363; the second-order expansion gives 0.9381. The distance crossover is R_×/a = 2580, and the temperature crossover is |t|_× = 1.51 × 10⁻⁷.

At |t| = 0.001 on the disordered side, ξ/a = 652, compared with 1000 for ν = 1 in the same scaled variable. This is also the finite-size crossover L/a.

Further assumed couplings show the departure from first order:

K₄ | g | x_T | x_P | ν | first-order ν
−1 | 1.35 | 1.49 | 0.371 | 1.94 | 2.27
−0.05 | 1.88 | 1.06 | 0.265 | 1.07 | 1.06
0.2 | 2.84 | 0.704 | 0.176 | 0.772 | 0.745

At K₄ = −1 the first-order value lies above the range of the line, while the full formula remains within it.